# Why etch pits on Si(111) are triangular and how they reverse: a program that tests the result

```python
# Result under test: a pit in one Si(111) bilayer is bounded by its slower step
# type. It becomes a triangle if the other type is more than twice as fast, and
# exchanging the two speeds reverses the triangle through hexagonal shapes.
# M = monohydride step, D = dihydride step; d = distance from centre to a side.
# Plane axes: x along [1-10], y along [11-2]. Outward normals of pit sides:
# M at 30, 150, 270 degrees; D at 90, 210, 330 degrees.
import numpy as np
from scipy import constants as sc
from scipy.optimize import minimize_scalar

rng = np.random.default_rng(12)
M_ANGLES, D_ANGLES = (30, 150, 270), (90, 210, 330)
ROOT3 = np.sqrt(3.0)

# ---------- 1. hydrogens at the two steps, from the diamond lattice ----------
# Coordinates in units of a/4. Upper atoms of the top bilayer have x+y+z = 0,
# lower atoms have x+y+z = -1. side = +1: lower terrace lies towards [11-2].
BONDS = ((1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1))


def shifted(p, b, sign):
    return tuple(q + sign * r for q, r in zip(p, b))


def present(p, side):
    height = sum(p)
    if height > 0:
        return False
    if height == 0:
        return side * (p[0] + p[1] - 2 * p[2]) <= 0
    if height == -1:   # a lower atom stays if held by two or more upper atoms
        return sum(present(shifted(p, b, -1), side) for b in BONDS[1:]) >= 2
    return True


def step_hydrogens(side):
    upper, lower = [], []
    for z in range(-8, 9, 2):
        odd = (z // 2) % 2
        u = (-z // 2 + odd, -z // 2 - odd, z)
        low = shifted(u, BONDS[3], 1)
        if present(u, side):
            upper.append(sum(not present(shifted(u, b, 1), side) for b in BONDS))
        if present(low, side):
            lower.append(sum(not present(shifted(low, b, -1), side) for b in BONDS))
    extra = sum(h - 1 for h in upper) + sum(lower)
    return max(upper), max(lower), extra


mono, dihy = step_hydrogens(+1), step_hydrogens(-1)
assert mono == (1, 1, 1) and dihy == (2, 0, 1)
print("Step down to [11-2]: H on upper, lower edge atom:", mono[0], mono[1])
print("Step down to [-1-12]: H on upper, lower edge atom:", dihy[0], dihy[1])
print("Extra broken bonds on edge atoms alone, per repeat, M and D:", mono[2], dihy[2])


# ---------- 2. polygon geometry by clipping ----------
def unit(angle):
    return np.array([np.cos(np.radians(angle)), np.sin(np.radians(angle))])


def clipped_polygon(d_m, d_d):
    size = 20 * max(d_m, d_d)
    poly = [np.array(v) * size for v in ((-1., -1.), (1., -1.), (1., 1.), (-1., 1.))]
    for angles, dist in ((M_ANGLES, d_m), (D_ANGLES, d_d)):
        for angle in angles:
            n, new = unit(angle), []
            for p, q in zip(poly, poly[1:] + poly[:1]):
                fp, fq = p @ n - dist, q @ n - dist
                if fp <= 0:
                    new.append(p)
                if fp * fq < 0:
                    new.append(p + (q - p) * fp / (fp - fq))
            poly = new
    return poly


def side_length(d_m, d_d, angle):
    n = unit(angle)
    dist = d_m if angle in M_ANGLES else d_d
    on = [p for p in clipped_polygon(d_m, d_d) if abs(p @ n - dist) < 1e-8 * dist]
    return max((np.linalg.norm(p - q) for p in on for q in on), default=0.0)


def hexagon_side(own, other):
    return 2 * (2 * other - own) / ROOT3


for dm, dd in ((1.0, 1.3), (1.0, 1.9), (1.7, 1.0), (1.0, 1.0)):
    assert abs(side_length(dm, dd, 30) - hexagon_side(dm, dd)) < 1e-7
    assert abs(side_length(dm, dd, 90) - hexagon_side(dd, dm)) < 1e-7
assert side_length(1.0, 2.4, 90) == 0.0
assert abs(side_length(1.0, 2.4, 30) - 2 * ROOT3) < 1e-7

# ---------- 3. stochastic removal on the lattice of upper atoms ----------
NEIGHBOURS = ((1, 0), (0, 1), (-1, 1), (-1, 0), (0, -1), (1, -1))
P_KINK, P_SLOW, P_FAST = 0.5, 0.002, 0.05   # removal probability per sweep


def etch(hole, p_m, p_d, sweeps):
    table = np.zeros(64, dtype=np.float32)
    for code in range(64):
        if bin(code).count("1") >= 2:
            table[code] = P_KINK
    for k in range(6):   # two adjacent removed neighbours: straight step edge
        table[(1 << k) | (1 << ((k + 1) % 6))] = p_d if k % 2 == 0 else p_m
    for _ in range(sweeps):
        code = np.zeros_like(hole)
        for k, (di, dj) in enumerate(NEIGHBOURS):
            code |= np.roll(hole, (-di, -dj), (0, 1)) << k
        hole |= rng.random(hole.shape, dtype=np.float32) < table[code]


def row_speed(p_edge, tilt):
    """Advance of a long step in rows per sweep; tilt in rows per site."""
    n, rows = 800, 130
    i, j = np.indices((n, rows))
    x = (i + j / 2) % n
    hole = (j <= 15 + tilt * abs(x - n / 2)).astype(np.uint8)
    window = np.ones_like(x, dtype=bool)
    if tilt:             # stay away from the ridge and the valley
        window = abs(abs(x - n / 2) - n / 4) < n / 16
    etch(hole, 0.0, p_edge, 50)
    before = int(hole[window].sum())
    etch(hole, 0.0, p_edge, 250)
    assert not hole[:, -5:].any()
    return (int(hole[window].sum()) - before) / (window.sum() / rows) / 250


slow_rows, fast_rows = row_speed(P_SLOW, 0.0), row_speed(P_FAST, 0.0)
TILT = 0.1
tilt_rows = row_speed(P_SLOW, TILT)
slow_law = np.sqrt(2 * P_SLOW * P_KINK)
tilt_law = np.sqrt(2 * P_SLOW * P_KINK + (P_KINK * TILT) ** 2)
# The kink law is a continuum law; lattice corrections scale with kink density.
assert abs(slow_rows / slow_law - 1) < 0.25
assert abs(tilt_rows / tilt_law - 1) < 0.25
assert fast_rows > 2 * slow_rows
print("Lattice probabilities per sweep, kink/slow/fast:", P_KINK, P_SLOW, P_FAST)
print(f"Slow straight step: {slow_rows:.4f} rows/sweep; kink law {slow_law:.4f}")
print(f"Slow step, slope {TILT}: {tilt_rows:.4f} rows/sweep; law {tilt_law:.4f}")
print(f"Fast straight step: {fast_rows:.4f} rows/sweep")
print(f"Lattice speed ratio fast/slow: {fast_rows / slow_rows:.2f}")

GRID, CENTRE = 460, 290
gi, gj = np.indices((GRID, GRID)) - CENTRE
X, Y = gi + gj / 2, gj * ROOT3 / 2          # in units of the site spacing


def orientation(mask):
    """Third moment: positive for corners along [11-2], negative if reversed."""
    z = X[mask] + 1j * Y[mask]
    z = z - z.mean()
    return -(z ** 3).mean().imag / (abs(z) ** 2).mean() ** 1.5


def supports(mask):
    return {a: (X[mask] * unit(a)[0] + Y[mask] * unit(a)[1]).max()
            for a in M_ANGLES + D_ANGLES}


def half_plane_mask(dist):
    mask = np.ones(X.shape, dtype=bool)
    for a, d in dist.items():
        mask &= X * unit(a)[0] + Y * unit(a)[1] <= d
    return mask


ideal = orientation(half_plane_mask({a: 60.0 for a in M_ANGLES}))
seed = (X ** 2 + Y ** 2 < 100).astype(np.uint8)
control = seed.copy()
etch(control, 0.01, 0.01, 400)
control_shape = orientation(control.astype(bool))
assert abs(control_shape) < 0.25

pit = seed.copy()
etch(pit, P_SLOW, P_FAST, 700)              # M slow
first_shape = orientation(pit.astype(bool))
start = supports(pit.astype(bool))
assert first_shape > 0.55
print(f"Orientation number, ideal triangle with M sides: {ideal:.3f}")
print(f"Orientation number, equal speeds: {control_shape:.3f}")
print(f"Orientation number, M slow, 700 sweeps: {first_shape:.3f}")

elapsed = 0
for more in (300, 800):                     # speeds exchanged: D slow
    etch(pit, P_FAST, P_SLOW, more)
    elapsed += more
    forecast = half_plane_mask({a: d + elapsed * ROOT3 / 2 *
                                (fast_rows if a in M_ANGLES else slow_rows)
                                for a, d in start.items()})
    shape, shape_law = orientation(pit.astype(bool)), orientation(forecast)
    area_ratio = int(pit.sum()) / forecast.sum()
    print(f"Exchanged, {elapsed} sweeps: orientation {shape:.3f}, "
          f"predicted {shape_law:.3f}, area/predicted {area_ratio:.3f}")
    # Allowance: noise, slow birth of kinks on short new sides, and a forecast
    # drawn from maximum extents, which exceeds the uneven pit from the start.
    assert abs(area_ratio - 1) < 0.15 and abs(shape - shape_law) < 0.2
assert shape < -0.5
assert not (pit[:2].any() or pit[-2:].any() or pit[:, :2].any() or pit[:, -2:].any())

# ---------- 4. worked example ----------
a_si = sc.physical_constants["lattice parameter of silicon"][0] * 1e9
bilayer, row, site = a_si / ROOT3, a_si * np.sqrt(6) / 4, a_si / np.sqrt(2)
v_slow, v_fast, v_kink, d0, t1 = 0.05, 0.25, 2.0, 20.0, 600.0
t_tri = d0 / (v_fast - 2 * v_slow)
for f, exists in ((0.999, True), (1.001, False)):
    t = f * t_tri
    assert (side_length(d0 + v_slow * t, d0 + v_fast * t, 90) > 0) == exists
d1 = d0 + v_slow * t1
t_hex = d1 / (v_fast - v_slow)
t_rev = 3 * d1 / (v_fast - 2 * v_slow)


def after_exchange(t):
    return d1 + v_fast * t, 2 * d1 + v_slow * t     # distances of M, D sides


hex_m, hex_d = after_exchange(t_hex)
assert abs(side_length(hex_m, hex_d, 30) - side_length(hex_m, hex_d, 90)) < 1e-6
assert side_length(*after_exchange(0.999 * t_rev), 30) > 0
assert side_length(*after_exchange(1.001 * t_rev), 30) == 0
d2 = after_exchange(t_rev)[1]
print(f"Si lattice parameter {a_si:.4f} nm, bilayer height {bilayer:.4f} nm")
print(f"Row spacing {row:.4f} nm, site spacing along step {site:.4f} nm")
print(f"Speeds slow/fast/kink: {v_slow}, {v_fast}, {v_kink} nm/s")
print(f"Initial hexagon: d = {d0:.1f} nm, side {side_length(d0, d0, 30):.1f} nm")
print(f"First triangle complete at {t_tri:.1f} s, d = {d0 + v_slow * t_tri:.2f} nm")
print(f"At exchange, {t1:.0f} s: d = {d1:.1f} nm, "
      f"side {side_length(d1, d0 + v_fast * t1, 30):.1f} nm")
print(f"Regular hexagon {t_hex:.0f} s after exchange: d = {hex_m:.1f} nm, "
      f"side {side_length(hex_m, hex_d, 30):.1f} nm")
print(f"Reversed triangle {t_rev:.0f} s after exchange: d = {d2:.1f} nm, "
      f"side {side_length(1.0001 * 2 * d2, d2, 90):.1f} nm")

# ---------- 5. effects neglected in the example ----------
corner = ROOT3 * v_slow
front = minimize_scalar(lambda u: np.sqrt(v_slow**2 + (v_kink * u)**2) - u * corner,
                        bounds=(0, 0.1), method="bounded", options={"xatol": 1e-10})
bow, bow_law = 1 - front.fun / v_slow, 1.5 * (v_slow / v_kink) ** 2
assert abs(bow / bow_law - 1) < 0.01
spacing_slow, spacing_fast = v_kink * row / v_slow, v_kink * row / v_fast
total_time = t1 + t_rev
terrace_needed = 2 * (2 * d2 + v_fast * total_time)
miscut_limit = np.degrees(np.arctan(bilayer / terrace_needed))
terrace_common = bilayer / np.tan(np.radians(0.1))
area = 3 * ROOT3 * d2 ** 2
pit_rate_limit = 1 / (area * total_time)
atoms_per_area = 2 / (site ** 2 * ROOT3 / 2)
release = atoms_per_area * 6 * ROOT3 * d2 * v_slow
diffusion = 1e9                              # nm2/s, rough value for a liquid
depletion = release / (2 * np.pi * diffusion * d2)
molar = sc.N_A * 1e-24                       # particles per nm3 at 1 mol/L
k_ev = sc.k / sc.e
ratio_change = np.exp(0.1 / k_ev * (1 / 298.0 - 1 / 308.0))
assert v_fast / v_slow / ratio_change > 2 and depletion / molar < 1e-3
print(f"Relative bow of a late triangle side: {bow:.2e}; estimate {bow_law:.2e}")
print(f"Mean kink spacing, slow/fast step: {spacing_slow:.1f}, {spacing_fast:.1f} nm")
print(f"Total etch time: {total_time:.0f} s; final pit area {area:.3e} nm2")
print(f"Terrace width sufficient to avoid background steps: {terrace_needed:.0f} nm")
print(f"Largest miscut for that terrace: {miscut_limit:.4f} degrees")
print(f"Terrace width at 0.1 degree miscut: {terrace_common:.0f} nm")
print(f"New-pit rate giving about one pit in final area: {pit_rate_limit:.2e} /(nm2 s)")
print(f"Si atoms released by final triangle: {release:.0f} per s")
print(f"Diffusion constant assumed (rough): {diffusion:.0e} nm2/s")
print(f"Liquid concentration change / (1 mol/L): {depletion / molar:.1e}")
print(f"Speed-ratio factor, 298 to 308 K, 0.1 eV difference: {ratio_change:.3f}")
print(f"Speed ratio if lowered by that factor: {v_fast / v_slow / ratio_change:.2f}")
print("done: every assertion held")
```

Printed output:

```
Step down to [11-2]: H on upper, lower edge atom: 1 1
Step down to [-1-12]: H on upper, lower edge atom: 2 0
Extra broken bonds on edge atoms alone, per repeat, M and D: 1 1
Lattice probabilities per sweep, kink/slow/fast: 0.5 0.002 0.05
Slow straight step: 0.0408 rows/sweep; kink law 0.0447
Slow step, slope 0.1: 0.0632 rows/sweep; law 0.0671
Fast straight step: 0.1628 rows/sweep
Lattice speed ratio fast/slow: 3.99
Orientation number, ideal triangle with M sides: 0.800
Orientation number, equal speeds: -0.003
Orientation number, M slow, 700 sweeps: 0.785
Exchanged, 300 sweeps: orientation -0.179, predicted -0.112, area/predicted 0.943
Exchanged, 1100 sweeps: orientation -0.744, predicted -0.796, area/predicted 0.944
Si lattice parameter 0.5431 nm, bilayer height 0.3136 nm
Row spacing 0.3326 nm, site spacing along step 0.3840 nm
Speeds slow/fast/kink: 0.05, 0.25, 2.0 nm/s
Initial hexagon: d = 20.0 nm, side 23.1 nm
First triangle complete at 133.3 s, d = 26.67 nm
At exchange, 600 s: d = 50.0 nm, side 173.2 nm
Regular hexagon 250 s after exchange: d = 112.5 nm, side 129.9 nm
Reversed triangle 1000 s after exchange: d = 150.0 nm, side 519.6 nm
Relative bow of a late triangle side: 9.38e-04; estimate 9.38e-04
Mean kink spacing, slow/fast step: 13.3, 2.7 nm
Total etch time: 1600 s; final pit area 1.169e+05 nm2
Terrace width sufficient to avoid background steps: 1400 nm
Largest miscut for that terrace: 0.0128 degrees
Terrace width at 0.1 degree miscut: 180 nm
New-pit rate giving about one pit in final area: 5.35e-09 /(nm2 s)
Si atoms released by final triangle: 1221 per s
Diffusion constant assumed (rough): 1e+09 nm2/s
Liquid concentration change / (1 mol/L): 2.2e-09
Speed-ratio factor, 298 to 308 K, 0.1 eV difference: 1.135
Speed ratio if lowered by that factor: 4.41
done: every assertion held
```
